# C6 for Rydberg pairs and polar rotors, with first corrections: a program that tests the result

```python
# Result under test (pair energy = -C6/R^6, Gaussian units):
#   two rigid rotors in J=0:  C6 = d^4/(6B), d = dipole, levels B J(J+1);
#   two Rydberg atoms in ns:  C6 = K nu^11 e^2 a0^5, nu = n - delta_s, with
#   K = (2/3) sum_ab g(a)^2 g(b)^2/(a+b), where a, b are the offsets of the
#   p levels from nu and g(s) is the scaled radial dipole element.
#   If a+b = 0 in the dominant channel, the power is 12 instead of 11.
# The atomic part of the program works in atomic units (e = m = hbar = 1).
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.special import gammaln, lpmv


def rotor_matrices(jmax):
    """Direction cosines and J(J+1) in real spherical harmonics, by quadrature."""
    mu, w_mu = np.polynomial.legendre.leggauss(12)
    phi = 2 * np.pi * np.arange(16) / 16
    mu_g, phi_g = np.meshgrid(mu, phi, indexing="ij")
    weight = (w_mu[:, None] * np.full(16, 2 * np.pi / 16)).ravel()
    functions, levels = [], []
    for j in range(jmax + 1):
        for m in range(-j, j + 1):
            azimuth = np.cos(m * phi_g) if m >= 0 else np.sin(-m * phi_g)
            f = (lpmv(abs(m), j, mu_g) * azimuth).ravel()
            functions.append(f / np.sqrt(np.sum(weight * f * f)))
            levels.append(j * (j + 1))
    F = np.array(functions)
    sin_t = np.sqrt(1 - mu_g**2)
    axes = [sin_t * np.cos(phi_g), sin_t * np.sin(phi_g), mu_g]
    cosines = [(F * (weight * ax.ravel())) @ F.T for ax in axes]
    return cosines, np.array(levels, float)


GEOMETRY = (1.0, 1.0, -2.0)   # d1.d2 - 3 d1z d2z for a pair axis along z


def rotor_pair_ground(distance, jmax):
    """Exact ground energy in units of B; distance in units of (d^2/B)^(1/3)."""
    cosines, levels = rotor_matrices(jmax)
    V = sum(c * np.kron(n, n) for c, n in zip(GEOMETRY, cosines))
    assert abs(V[0, 0]) < 1e-13          # no first-order shift
    H0 = np.add.outer(levels, levels).ravel()
    return np.linalg.eigvalsh(np.diag(H0) + V / distance**3)[0]


def laguerre_basis(L, size, x):
    """x^(L+1) exp(-x/2) Laguerre functions, orthonormal with weight 1/x."""
    alpha = 2 * L + 1
    phi = np.zeros((size, x.size))
    phi[0] = np.exp((L + 1) * np.log(x) - x / 2 - gammaln(alpha + 1) / 2)
    for k in range(size - 1):
        nxt = (2 * k + alpha + 1 - x) * phi[k]
        if k > 0:
            nxt -= np.sqrt(k * (k + alpha)) * phi[k - 1]
        phi[k + 1] = nxt / np.sqrt((k + 1) * (k + 1 + alpha))
    return phi


def radial_states(L, beta, size):
    """Diagonalize -1/2 d2/dr2 + L(L+1)/(2r^2) - 1/r, with x = beta r."""
    k = np.arange(size)
    off = -np.sqrt(k[1:] * (k[1:] + 2 * L + 1))
    S = np.diag(2 * (k + L + 1.0)) + np.diag(off, 1) + np.diag(off, -1)
    H = np.diag(beta**2 * (k + L + 1) / 2 - beta) - beta**2 * S / 8
    return eigh(H, S)


def rydberg_pair(n, delta_s, delta_p):
    """Full second-order sum for ns+ns, including the discretized continuum."""
    Ls, Lp = -delta_s, 1 - delta_p
    beta, size = 2.0 / n, 2 * n + 20
    q = np.linspace(0, np.sqrt(6 * n + 60), 6001)[1:]
    x, dx = q**2, 2 * q * (q[1] - q[0])
    Es_all, Cs = radial_states(Ls, beta, size)
    Ep, Cp = radial_states(Lp, beta, size)
    us = Cs[:, n - 1] @ laguerre_basis(Ls, size, x)
    assert abs(np.sum(us**2 * dx) - 1) < 1e-6
    dip = Cp.T @ (laguerre_basis(Lp, size, x) @ (us * x * dx)) / beta
    r2 = np.sum(us**2 * x**2 * dx) / beta**2
    assert abs(np.sum(dip**2) / r2 - 1) < 1e-4       # completeness
    Es = Es_all[n - 1]
    nu = n - delta_s
    # the core term must give constant quantum defects
    assert abs(Es * 2 * nu**2 + 1) < 1e-7
    assert abs(Ep[n - 2] * 2 * (n - delta_p)**2 + 1) < 1e-7
    defects = np.add.outer(Ep, Ep) - 2 * Es
    c6 = 2 / 3 * np.sum(np.outer(dip**2, dip**2) / defects)
    up, down = abs(dip[n - 2]), abs(dip[n - 3])
    defect = Ep[n - 2] + Ep[n - 3] - 2 * Es
    W = np.sqrt(4 / 3) * up * down
    return dict(nu=nu, c6=c6, up=up, down=down, defect=defect, W=W,
                main=W**2 / defect, rc=(W / abs(defect))**(1 / 3),
                size=np.sqrt(r2))


def g(s):
    """Scaled radial element from the Kepler orbit of eccentricity one."""
    f = lambda xi: (1 + np.cos(xi))**2 * np.cos(s * (xi + np.sin(xi)))
    return quad(f, 0, np.pi, limit=200)[0] / np.pi


def power(first, second, key):
    return (np.log(abs(second[key] / first[key]))
            / np.log(second["nu"] / first["nu"]))


# ---------- polar molecules: formula against diagonalization ----------
rotor_c6 = -rotor_pair_ground(10.0, 3) * 10.0**6
assert abs(rotor_c6 * 6 - 1) < 1e-4
ratios = {}
for distance in (1.0, 2.0):
    exact = rotor_pair_ground(distance, 3)
    assert abs(rotor_pair_ground(distance, 2) / exact - 1) < 1e-2
    ratios[distance] = exact / (-1 / (6 * distance**6))

# ---------- Rydberg pairs ----------
delta_s, delta_p = 0.4, 0.0
pairs = {n: rydberg_pair(n, delta_s, delta_p) for n in (40, 60, 80)}
a, b = delta_s - delta_p, delta_s - delta_p - 1
for p in pairs.values():
    series = (a + b) / p["nu"]**3 - 1.5 * (a*a + b*b) / p["nu"]**4
    assert abs(series / p["defect"] - 1) < 3e-3
assert abs(g(0) - 1.5) < 1e-10
g_up, g_down = g(a), g(b)
# corrections to the orbit formula are of relative order 1/nu
assert abs(pairs[80]["up"] / pairs[80]["nu"]**2 / g_up - 1) < 0.03
assert abs(pairs[80]["down"] / pairs[80]["nu"]**2 / g_down - 1) < 0.03

offsets = a + np.arange(-15, 16)
g2 = np.array([g(s)**2 for s in offsets])
K = 2 / 3 * np.sum(np.outer(g2, g2) / np.add.outer(offsets, offsets))
scaled = {n: p["c6"] / p["nu"]**11 for n, p in pairs.items()}
nu1, nu2 = pairs[40]["nu"], pairs[80]["nu"]
# removes the 1/nu correction; the remainder is of order 1/nu^2
K_limit = (nu2 * scaled[80] - nu1 * scaled[40]) / (nu2 - nu1)
assert abs(K_limit / K - 1) < 0.03
power_c6 = power(pairs[40], pairs[80], "c6")
power_defect = power(pairs[40], pairs[80], "defect")
power_W = power(pairs[40], pairs[80], "W")
power_rc = power(pairs[40], pairs[80], "rc")
assert abs(power_c6 - 11) < 0.15
assert abs(power_W - 4) < 0.05
assert abs(power_rc - 7 / 3) < 0.05

# exception: difference of quantum defects equal to one half
special = [rydberg_pair(n, 0.4, -0.1) for n in (40, 80)]
power_special = power(special[0], special[1], "c6")
assert abs(power_special - 12) < 0.1

# two-level formula against the explicit 19-state pair matrix at R = 2 Rc
ex = pairs[60]
cosines, _ = rotor_matrices(1)
block = sum(c * np.outer(n[0, 1:4], n[0, 1:4])
            for c, n in zip(GEOMETRY, cosines)).ravel()
R = 2 * ex["rc"]
coupling = np.tile(block, 2) * ex["up"] * ex["down"] / R**3
M = np.zeros((19, 19))
M[0, 1:] = M[1:, 0] = coupling / abs(ex["defect"])
M[np.arange(1, 19), np.arange(1, 19)] = np.sign(ex["defect"])
shift_matrix = np.linalg.eigvalsh(M)[-1]       # ns+ns is the upper level
w = ex["W"] / R**3 / abs(ex["defect"])
shift_two_level = -0.5 + np.sqrt(0.25 + w**2)
assert ex["defect"] < 0 and ex["c6"] < 0
assert abs(shift_matrix / shift_two_level - 1) < 1e-9

# ---------- worked numbers ----------
a0 = const.physical_constants["Bohr radius"][0]
hartree = const.physical_constants["Hartree energy"][0]
to_GHz = hartree / const.h / 1e9
to_um = a0 * 1e6
c6_unit_cgs = hartree * 1e7 * (a0 * 100)**6        # e^2 a0^5 in erg cm^6
d_debye, B_GHz = 3.0, 10.0
d_cgs = d_debye * 1e-18
B_erg = const.h * B_GHz * 1e9 * 1e7
c6_mol = d_cgs**4 / (6 * B_erg)
r_B = (d_cgs**2 / B_erg)**(1 / 3)
retard = const.hbar * const.c / (4 * B_erg * 1e-7)

print("POLAR MOLECULES")
print(f"C6 B/d^4 from diagonalization: {rotor_c6:.6f}")
print(f"1/6: {1/6:.6f}")
print(f"dipole d: {d_debye:.1f} D")
print(f"rotational constant B/h: {B_GHz:.1f} GHz")
print(f"B: {B_erg:.4e} erg")
print(f"energy defect 4B/h: {4*B_GHz:.1f} GHz")
print(f"C6: {c6_mol:.4e} erg cm^6")
print(f"C6 converted: {c6_mol/c6_unit_cgs:.4e} e^2 a0^5")
print(f"length (d^2/B)^(1/3): {r_B*1e7:.3f} nm")
for distance, ratio in ratios.items():
    print(f"exact/vdW energy at {distance:.0f} such length: {ratio:.3f}")
print(f"retardation length hbar c/(4B): {retard*1e3:.3f} mm")
print("RYDBERG PAIRS")
print(f"quantum defects s, p: {delta_s:.1f}, {delta_p:.1f}")
print(f"offsets a, b of np, (n-1)p: {a:.1f}, {b:.1f}")
print(f"g(a), g(b): {g_up:.4f}, {g_down:.4f}")
print(f"asymptotic K: {K:.3f}")
print(f"K extrapolated from full sums: {K_limit:.3f}")
for n, p in pairs.items():
    print(f"n={n}: nu={p['nu']:.1f}, C6/nu^11={scaled[n]:.3f},"
          f" C6={p['c6']:.4e} e^2 a0^5")
print(f"power of nu in C6, n=40 to 80: {power_c6:.3f}")
print(f"power of nu in Forster defect: {power_defect:.3f}")
print(f"power of nu in coupling W: {power_W:.3f}")
print(f"power of nu in Rc: {power_rc:.3f}")
print(f"power in C6 if defects differ by 1/2: {power_special:.3f}")
print("EXAMPLE n=60")
print(f"radial element to 60p: {ex['up']:.1f} a0")
print(f"radial element to 59p: {ex['down']:.1f} a0")
print(f"Forster defect/h: {ex['defect']*to_GHz:.4f} GHz")
print(f"its leading term/h: {(a+b)/ex['nu']**3*to_GHz:.4f} GHz")
print(f"coupling W/h: {ex['W']*to_GHz*to_um**3:.4f} GHz um^3")
print(f"C6/h, full sum: {ex['c6']*to_GHz*to_um**6:.3f} GHz um^6")
print(f"C6/h, 60p+59p only: {ex['main']*to_GHz*to_um**6:.3f} GHz um^6")
print(f"ratio 60p+59p to full sum: {ex['main']/ex['c6']:.3f}")
print(f"estimate K nu^11/h: {K*ex['nu']**11*to_GHz*to_um**6:.3f} GHz um^6")
print(f"crossover Rc: {ex['rc']*to_um:.3f} um")
print(f"overlap distance 4 r_rms: {4*ex['size']*to_um:.3f} um")
print(f"two-level/vdW shift at 2 Rc: {shift_two_level/w**2:.4f}")
print("all good")
```

Running it gives:

```
POLAR MOLECULES
C6 B/d^4 from diagonalization: 0.166667
1/6: 0.166667
dipole d: 3.0 D
rotational constant B/h: 10.0 GHz
B: 6.6261e-17 erg
energy defect 4B/h: 40.0 GHz
C6: 2.0374e-55 erg cm^6
C6 converted: 2.1282e+05 e^2 a0^5
length (d^2/B)^(1/3): 5.140 nm
exact/vdW energy at 1 such length: 0.981
exact/vdW energy at 2 such length: 1.000
retardation length hbar c/(4B): 1.193 mm
RYDBERG PAIRS
quantum defects s, p: 0.4, 0.0
offsets a, b of np, (n-1)p: 0.4, -0.6
g(a), g(b): 1.2389, 0.9568
asymptotic K: -7.923
K extrapolated from full sums: -7.886
n=40: nu=39.6, C6/nu^11=-6.601, C6=-2.4788e+18 e^2 a0^5
n=60: nu=59.6, C6/nu^11=-7.028, C6=-2.3688e+20 e^2 a0^5
n=80: nu=79.6, C6/nu^11=-7.246, C6=-5.8906e+21 e^2 a0^5
power of nu in C6, n=40 to 80: 11.134
power of nu in Forster defect: -3.067
power of nu in coupling W: 4.009
power of nu in Rc: 2.359
power in C6 if defects differ by 1/2: 12.006
EXAMPLE n=60
radial element to 60p: 4458.5 a0
radial element to 59p: 3328.8 a0
Forster defect/h: -6.6252 GHz
its leading term/h: -6.2158 GHz
coupling W/h: 16.7091 GHz um^3
C6/h, full sum: -34.225 GHz um^6
C6/h, 60p+59p only: -42.141 GHz um^6
ratio 60p+59p to full sum: 1.231
estimate K nu^11/h: -38.584 GHz um^6
crossover Rc: 1.361 um
overlap distance 4 r_rms: 1.189 um
two-level/vdW shift at 2 Rc: 0.9848
all good
```
